# Smoothing a spectrum before fitting does not sharpen the parameters: a program that tests the result

```python
"""Result under test: smoothing white noise adds no information; an ordinary
least-squares fit that treats smoothed points as independent, with variance
q*sigma^2, quotes errors near sqrt(q) times the true ones for broad features.
  w : smoothing weights (sum 1);  q = sum(w^2);  m : number of weights
  S : smoothing matrix (full windows only);  H : its transfer function
  J : derivatives of the model with respect to the parameters
  parameters: height (counts), position (eV), FWHM (eV), background (counts)
Example: Ta 4f doublet of a thin capped Ta layer, rough typical values."""
import numpy as np
from scipy.linalg import circulant
from scipy.optimize import brentq
from scipy.signal import savgol_coeffs
from scipy.special import erf

rng = np.random.default_rng(12345)
step = 0.05
energy = 17.0 + step * np.arange(281)
N = energy.size
splitting = 1.9
branch = 6 / 8                       # degeneracies of j = 5/2 and j = 7/2
truth = np.array([1500.0, 21.7, 1.0, 10000.0])
sigma = np.sqrt(truth[3])
to_sd = 1 / np.sqrt(8 * np.log(2))
names = ["height", "position", "FWHM", "background"]


def model_and_jacobian(p):
    """p has shape (n, 4); returns the model (n, N) and J (n, N, 4)."""
    height, pos, fwhm, back = [p[:, i:i + 1] for i in range(4)]
    sd = fwhm * to_sd
    shape = d_pos = d_fwhm = 0.0
    for weight, shift in ((1.0, 0.0), (branch, splitting)):
        x = energy[None, :] - pos - shift
        g = weight * np.exp(-x**2 / (2 * sd**2))
        shape = shape + g
        d_pos = d_pos + g * x / sd**2
        d_fwhm = d_fwhm + g * x**2 / (sd**2 * fwhm)
    jac = np.stack([shape, height * d_pos, height * d_fwhm,
                    np.ones_like(shape)], axis=-1)
    return height * shape + back, jac


def fit(data, operator=None, iterations=7):
    """Unweighted nonlinear least squares (Gauss-Newton), many spectra at once."""
    data = np.atleast_2d(data)
    p = np.tile(truth, (len(data), 1))
    for _ in range(iterations):
        f, jac = model_and_jacobian(p)
        if operator is not None:
            f, jac = f @ operator.T, operator @ jac
        jt = np.swapaxes(jac, 1, 2)
        change = np.linalg.solve(jt @ jac, jt @ (data - f)[..., None])[..., 0]
        p = p + change
    assert np.max(np.abs(change[:, 1:3])) < 1e-5, "fit not converged"
    f = model_and_jacobian(p)[0]
    f = f if operator is None else f @ operator.T
    return p, np.sum((data - f)**2, axis=1)


def smoothing_matrix(w, n=N):
    S = np.zeros((n - len(w) + 1, n))
    for i in range(len(S)):
        S[i, i:i + len(w)] = w
    return S


def true_errors(design, noise_covariance):
    G = np.linalg.pinv(design)
    return np.sqrt(np.diag(G @ noise_covariance @ G.T))


def quoted_errors(design, variance):
    return np.sqrt(variance * np.diag(np.linalg.inv(design.T @ design)))


f0, J0 = [a[0] for a in model_and_jacobian(truth[None, :])]
for i, h in enumerate([1e-1, 1e-5, 1e-5, 1e-1]):
    dp = np.zeros(4)
    dp[i] = h
    slope = (model_and_jacobian((truth + dp)[None])[0]
             - model_and_jacobian((truth - dp)[None])[0])[0] / (2 * h)
    assert np.allclose(slope, J0[:, i], atol=1e-5 * np.abs(J0[:, i]).max())

print(f"channels {N}, step {step} eV, from {energy[0]} to {energy[-1]:.1f} eV")
print(f"height {truth[0]:.0f}, background {truth[3]:.0f}, noise {sigma:.0f} counts")
print(f"position {truth[1]} eV, splitting {splitting} eV, FWHM {truth[2]} eV")

# Raw fit, and a closed estimate of its position error
raw = quoted_errors(J0, sigma**2)
sd0 = truth[2] * to_sd
z = splitting / sd0
overlap = 1 + branch**2 + 2 * branch * (1 - z**2 / 2) * np.exp(-z**2 / 4)
closed = sigma / truth[0] * np.sqrt(2 * step * sd0 / np.sqrt(np.pi) / overlap)
assert abs(closed / raw[1] - 1) < 0.02
print(f"closed estimate of raw position error {1e3*closed:.2f} meV")

# Nine-point running mean, smoothed model fitted to smoothed data
m = 9
w = np.full(m, 1 / m)
q = np.sum(w**2)
S = smoothing_matrix(w)
M = len(S)
B = S @ J0
true = true_errors(B, sigma**2 * S @ S.T)
quoted = quoted_errors(B, q * sigma**2)
ratio = quoted / true
print(f"window {m} points = {m*step:.2f} eV; smoothed points {M}")
print(f"noise per smoothed point {sigma*np.sqrt(q):.2f} counts; sqrt(q) {np.sqrt(q):.4f}")
print("errors: raw fit | smoothed true | smoothed quoted | quoted/true")
for i, name in enumerate(names):
    c, unit = (1e3, "meV") if i in (1, 2) else (1.0, "counts")
    print(f" {name}: {c*raw[i]:.2f} | {c*true[i]:.2f} | {c*quoted[i]:.2f} {unit} | {ratio[i]:.3f}")
assert np.all(ratio < 0.45)

# Information bound, in units of the raw errors
Z = J0 * raw / sigma
information = (S @ Z).T @ np.linalg.solve(S @ S.T, S @ Z)
assert np.linalg.eigvalsh(Z.T @ Z - information).min() > -1e-8
weighted = np.sqrt(np.diag(np.linalg.inv(information)))
assert np.all(weighted >= 1 - 1e-8) and np.all(true / raw >= weighted - 1e-8)
print(f"full-covariance fit/raw error: position {weighted[1]:.5f}, background {weighted[3]:.5f}")

# Invertible (periodic) smoothing: the weighted fit returns the raw estimate
def periodic(weights, n):
    column = np.zeros(n)
    column[:len(weights)] = weights
    return circulant(np.roll(column, -(len(weights) // 2)))


K = periodic(w, N)
noise = rng.normal(size=N)
KZ = K @ Z
solved = np.linalg.solve(K @ K.T, np.column_stack([KZ, K @ noise]))
estimate = np.linalg.solve(KZ.T @ solved[:, :4], KZ.T @ solved[:, 4])
difference = np.max(np.abs(estimate - np.linalg.lstsq(Z, noise, rcond=None)[0]))
assert difference < 1e-6
print(f"invertible smoothing, estimate change {difference:.0e} raw errors")

# Simulated spectra and nonlinear fits
trials = 2000
spectra = f0 + sigma * rng.normal(size=(trials, N))
smoothed = spectra @ S.T
fit_raw, _ = fit(spectra)
fit_smooth, rss = fit(smoothed, S)
scatter_raw, scatter_smooth = fit_raw.std(axis=0), fit_smooth.std(axis=0)
assert np.allclose(scatter_raw / raw, 1, atol=0.07)
assert np.allclose(scatter_smooth / true, 1, atol=0.07)
cover_raw = np.mean(np.abs(fit_raw[:, 1] - truth[1]) < raw[1])
cover = np.mean(np.abs(fit_smooth[:, 1] - truth[1]) < quoted[1])
cover_theory = erf(ratio[1] / np.sqrt(2))
assert abs(cover - cover_theory) < 0.04 and abs(cover_raw - erf(1 / np.sqrt(2))) < 0.04
print(f"simulated spectra {trials}; position scatter raw {1e3*scatter_raw[1]:.2f},"
      f" smoothed {1e3*scatter_smooth[1]:.2f} meV")
print(f"one-sigma coverage: raw {100*cover_raw:.1f} %, smoothed {100*cover:.1f} %"
      f" (predicted {100*cover_theory:.1f} %)")

# Correlation of neighbours
residual = smoothed - f0 @ S.T
r1 = np.mean(residual[:, 1:] * residual[:, :-1]) / np.mean(residual**2)
assert abs(r1 - (1 - 1 / m)) < 0.01
print(f"neighbour correlation: simulated {r1:.3f}, predicted {1-1/m:.3f}")

# Reduced chi-square under the false assumption of independence
chi = rss / (q * sigma**2 * (M - 4))
Q = np.eye(M) - B @ np.linalg.pinv(B)
QC = Q @ S @ S.T
chi_mean = np.trace(QC) / (q * (M - 4))
chi_sd = np.sqrt(2 * np.sum(QC * QC.T)) / (q * (M - 4))
chi_simple = 1 - 4 * (m - 1) / (M - 4)
assert abs(chi.mean() - chi_mean) < 0.025 and abs(chi.std() / chi_sd - 1) < 0.1
assert abs(chi_simple - chi_mean) < 0.03
print(f"reduced chi-square: simulated {chi.mean():.3f} +- {chi.std():.3f} (spread)")
print(f" predicted {chi_mean:.3f} +- {chi_sd:.3f}; simple formula {chi_simple:.3f}")
print(f" spread if points were independent {np.sqrt(2/(M-4)):.3f}")

# Other filters
print("filter: position error true, quoted (meV), quoted/true, sqrt(q)")
filters = [(f"mean {k}", np.full(k, 1 / k)) for k in (5, 9, 15)]
filters.append(("Savitzky-Golay 9, quadratic", savgol_coeffs(9, 2)))
for label, weights in filters:
    qf = np.sum(weights**2)
    correlation = np.correlate(weights, weights, "full") / qf
    assert abs(correlation.sum() - 1 / qf) < 1e-10
    Sf = smoothing_matrix(weights)
    t = true_errors(Sf @ J0, sigma**2 * Sf @ Sf.T)[1]
    u = quoted_errors(Sf @ J0, qf * sigma**2)[1]
    assert t >= raw[1] * (1 - 1e-9) and u < t
    print(f" {label}: {1e3*t:.2f}, {1e3*u:.2f}, {u/t:.3f}, {np.sqrt(qf):.3f}")

# Non-overlapping block means are independent: quoted equals true
blocks = S[::m]
block_true = true_errors(blocks @ J0, sigma**2 * blocks @ blocks.T)
block_quoted = quoted_errors(blocks @ J0, q * sigma**2)
assert np.allclose(block_true, block_quoted, rtol=1e-8)
print(f"{len(blocks)} block means: position error true {1e3*block_true[1]:.2f},"
      f" quoted {1e3*block_quoted[1]:.2f} meV")

# Unsmoothed line shape fitted to smoothed points
centre = np.eye(N)[m // 2:N - m // 2]
mu2 = np.sum(w * (step * (np.arange(m) - m // 2))**2)
biased = fit(S @ f0, centre, 20)[0][0]
width_formula = np.sqrt(truth[2]**2 + mu2 / to_sd**2)
assert abs(biased[2] - width_formula) < 0.003
Jb = centre @ model_and_jacobian(biased[None])[1][0]
plain_true = true_errors(Jb, sigma**2 * S @ S.T)
plain_quoted = quoted_errors(Jb, q * sigma**2)
plain_fits = fit(smoothed, centre)[0]
assert np.allclose(plain_fits.std(axis=0) / plain_true, 1, atol=0.07)
print(f"unsmoothed shape: FWHM {biased[2]:.4f} eV, formula {width_formula:.4f} eV")
print(f" FWHM error true {1e3*plain_true[2]:.2f}, quoted {1e3*plain_quoted[2]:.2f} meV")
print(f" position error true {1e3*plain_true[1]:.2f}, quoted {1e3*plain_quoted[1]:.2f} meV")


# One-parameter criterion: simulated or matrix result against transfer function
def ratio_matrix(a, K):
    b = K @ a
    return np.sqrt(q * (b @ b) / np.sum((K.T @ b)**2))


def ratio_transfer(a, K):
    H2 = np.abs(np.fft.fft(K[:, 0]))**2
    power = np.abs(np.fft.fft(a))**2
    return np.sqrt(q * np.sum(H2 * power) / np.sum(H2**2 * power))


K = periodic(w, 360)
tone = np.cos(2 * np.pi * np.arange(360) / 10)
b = K @ tone
amplitudes = (rng.normal(size=(4000, 360)) @ K.T) @ b / (b @ b)
tone_simulated = np.sqrt(q / (b @ b)) / amplitudes.std()
tone_ratio = ratio_transfer(tone, K)
assert abs(tone_simulated / tone_ratio - 1) < 0.06 and tone_ratio > 1
spike = np.zeros(360)
spike[100] = 1
spike_ratio = np.sqrt(3 * m / (2 * m**2 + 1))
assert abs(ratio_matrix(spike, K) - spike_ratio) < 1e-10
assert abs(ratio_transfer(spike, K) - spike_ratio) < 1e-10


def gain(period):
    return np.sin(np.pi * m / period) / (m * np.sin(np.pi / period))


crossing = brentq(lambda t: gain(t)**2 - q, 9.5, 40)
print(f"tone of period 10 channels: quoted/true {tone_ratio:.3f}, simulated {tone_simulated:.3f}")
print(f"tone with quoted = true: period {crossing:.2f} channels")
print(f"one-channel spike: quoted/true {spike_ratio:.3f}")

# Isolated Gaussian position: error of the broad-feature expansion falls as sd^-4
K = periodic(w, 1000)
x = np.arange(1000) - 500.0
defects = []
for sd in (20.0, 40.0):
    a = x * np.exp(-x**2 / (2 * sd**2))
    expansion = 1 + 1.5 * (mu2 / step**2) / sd**2
    defects.append(ratio_matrix(a, K)**2 / q - expansion)
assert abs(defects[0] / defects[1] - 16) < 1
isolated = np.sqrt(q * (1 + 1.5 * mu2 / sd0**2))
assert abs(isolated / ratio[1] - 1) < 0.05
print(f"isolated-Gaussian expansion for the example: quoted/true {isolated:.3f}")

# Neglected effects, sized for the example
poisson_raw = true_errors(J0, np.diag(f0))
poisson_smooth = true_errors(B, S @ np.diag(f0) @ S.T)
print("neglected effects:")
print(f" counting variance: raw position error +{100*(poisson_raw[1]/raw[1]-1):.1f} %,"
      f" quoted/true {quoted[1]/poisson_smooth[1]:.3f}")
alpha, gamma = 0.1, 0.05             # rough asymmetry and Lorentzian half width
fine = 0.01 * np.arange(-3000, 3001)
metal = (np.cos(np.pi * alpha / 2 + (1 - alpha) * np.arctan(-fine / gamma))
         / (fine**2 + gamma**2)**((1 - alpha) / 2))
line = np.convolve(metal, np.exp(-fine**2 / (2 * sd0**2)), "same")
line /= line.max()
asymmetric = truth[3] + truth[0] * (
    np.interp(energy - truth[1], fine, line)
    + branch * np.interp(energy - truth[1] - splitting, fine, line))
peak = f0 - truth[3]
step_height = 0.1 * truth[0]
stepped = f0 + step_height * np.cumsum(peak) / peak.sum()
print(f" asymmetry {alpha}, Lorentzian half width {gamma} eV; step {step_height:.0f} counts")
for label, spectrum in (("asymmetry", asymmetric), ("step", stepped)):
    shift_raw = fit(spectrum, None, 40)[0][0, 1] - truth[1]
    shift_smooth = fit(S @ spectrum, S, 40)[0][0, 1] - truth[1]
    print(f" {label}: position shift raw {1e3*shift_raw:.1f}, smoothed {1e3*shift_smooth:.1f} meV")

print("checks complete")
```

It prints:

```
channels 281, step 0.05 eV, from 17.0 to 31.0 eV
height 1500, background 10000, noise 100 counts
position 21.7 eV, splitting 1.9 eV, FWHM 1.0 eV
closed estimate of raw position error 8.51 meV
window 9 points = 0.45 eV; smoothed points 273
noise per smoothed point 33.33 counts; sqrt(q) 0.3333
errors: raw fit | smoothed true | smoothed quoted | quoted/true
 height: 25.79 | 25.87 | 9.27 counts | 0.358
 position: 8.51 | 8.54 | 3.07 meV | 0.360
 FWHM: 18.69 | 18.89 | 6.87 meV | 0.364
 background: 7.06 | 7.15 | 2.41 counts | 0.337
full-covariance fit/raw error: position 1.00000, background 1.00012
invertible smoothing, estimate change 7e-15 raw errors
simulated spectra 2000; position scatter raw 8.39, smoothed 8.44 meV
one-sigma coverage: raw 69.5 %, smoothed 27.6 % (predicted 28.1 %)
neighbour correlation: simulated 0.889, predicted 0.889
reduced chi-square: simulated 0.891 +- 0.195 (spread)
 predicted 0.893 +- 0.194; simple formula 0.881
 spread if points were independent 0.086
filter: position error true, quoted (meV), quoted/true, sqrt(q)
 mean 5: 8.51, 3.90, 0.458, 0.447
 mean 9: 8.54, 3.07, 0.360, 0.333
 mean 15: 8.77, 2.74, 0.312, 0.258
 Savitzky-Golay 9, quadratic: 8.51, 4.30, 0.506, 0.505
31 block means: position error true 9.22, quoted 9.22 meV
unsmoothed shape: FWHM 1.0463 eV, formula 1.0452 eV
 FWHM error true 18.03, quoted 6.56 meV
 position error true 8.54, quoted 3.07 meV
tone of period 10 channels: quoted/true 3.000, simulated 3.067
tone with quoted = true: period 12.36 channels
one-channel spike: quoted/true 0.407
isolated-Gaussian expansion for the example: quoted/true 0.356
neglected effects:
 counting variance: raw position error +3.8 %, quoted/true 0.347
 asymmetry 0.1, Lorentzian half width 0.05 eV; step 150 counts
 asymmetry: position shift raw 80.5, smoothed 85.0 meV
 step: position shift raw 20.2, smoothed 22.7 meV
checks complete
```
